# Anti-Bragg Specular Intensity During Random Deposition: test program

```python
"""
Result under test: for random deposition without interlayer transport the
specular kinematic intensity relative to the flat start is
    I/I0 = exp(-2*theta*(1 - cos(phi))),  = exp(-4*theta) at phi = pi.
theta : mean deposited dose in monolayers (ML)
phi   : phase per layer, q*d, with q the momentum transfer, d the layer height
h     : column height in layers;  p[n] : fraction of columns with h = n
The example is low-temperature growth on GaAs(001) seen with X-rays.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.stats import poisson

rng = np.random.default_rng(12345)
MAX_HEIGHT = 40
ABSORPTION = 1e-4                      # amplitude loss per layer of depth
DEPTH = np.arange(0, -300000, -1)      # substrate layers, top layer is 0


def height_distribution(theta):
    """Integrate the arrival equations from a flat surface."""
    def rate(_, p):
        gain = np.concatenate(([0.0], p[:-1]))
        return gain - p
    start = np.zeros(MAX_HEIGHT + 1)
    start[0] = 1.0
    sol = solve_ivp(rate, (0.0, theta), start, method="DOP853",
                    rtol=1e-11, atol=1e-14)
    return sol.y[:, -1]


def layer_sum_intensity(coverages, phi):
    """Explicit sum over substrate and film layers, relative to flat start."""
    factor = 1j * phi + ABSORPTION
    substrate = np.exp(factor * DEPTH).sum()
    n = np.arange(1, len(coverages) + 1)
    film = (coverages * np.exp(factor * n)).sum()
    return abs((substrate + film) / substrate) ** 2


def random_growth_intensity(theta, phi):
    p = height_distribution(theta)
    coverages = p[::-1].cumsum()[::-1][1:]     # fraction with h >= n
    return layer_sum_intensity(coverages, phi)


# Height distribution and general intensity law
for theta in (0.3, 1.0, 3.0):
    p = height_distribution(theta)
    assert np.allclose(p, poisson.pmf(np.arange(MAX_HEIGHT + 1), theta),
                       atol=1e-9)
    for phi in (0.7, 2.0, np.pi):
        law = np.exp(-2 * theta * (1 - np.cos(phi)))
        # tolerance covers the small absorption used to converge the sum
        assert abs(random_growth_intensity(theta, phi) / law - 1) < 2e-3

# Perfect layer-by-layer growth, and the common initial slope
for theta in (0.2, 0.5, 0.9):
    layered = layer_sum_intensity(np.array([theta]), np.pi)
    assert abs(layered - (1 - 2 * theta) ** 2) < 1e-3
small = 1e-3
slope_random = (random_growth_intensity(small, np.pi) - 1) / small
slope_layered = (layer_sum_intensity(np.array([small]), np.pi) - 1) / small
assert abs(slope_random + 4) < 0.02 and abs(slope_layered + 4) < 0.02


# Continuous Gaussian heights with the same variance
def gaussian_intensity(theta, phi):
    x = np.linspace(-12, 12, 20001) * np.sqrt(theta)
    density = np.exp(-x**2 / (2 * theta)) / np.sqrt(2 * np.pi * theta)
    return abs((density * np.exp(1j * phi * x)).sum() * (x[1] - x[0])) ** 2


assert abs(gaussian_intensity(0.5, np.pi) - np.exp(-np.pi**2 / 2)) < 1e-8
assert abs(gaussian_intensity(1.0, 0.1)
           - random_growth_intensity(1.0, 0.1)) < 1e-3
assert gaussian_intensity(0.5, np.pi) < 0.1 * random_growth_intensity(
    0.5, np.pi)

# Finite number of independent columns
columns, theta_test = 5, 0.4
heights = rng.poisson(theta_test, size=(200000, columns))
finite_mean = (((1 - 2 * (heights % 2)).mean(axis=1)) ** 2).mean()
coherent = np.exp(-4 * theta_test)
finite_law = coherent + (1 - coherent) / columns
assert abs(finite_mean - finite_law) < 0.004

# Diffuse scattering of dropped atoms: same level near and far from specular
side, runs = 256, 8
index = np.fft.fftfreq(side) * side
radius = np.hypot(index[:, None], index[None, :])
near = (radius > 0) & (radius <= 20)
far = radius > 100
near_level = far_level = 0.0
for _ in range(runs):
    atoms = rng.poisson(theta_test * side**2)
    h = np.bincount(rng.integers(0, side**2, atoms), minlength=side**2)
    signs = (1 - 2 * (h % 2)).reshape(side, side)
    power = abs(np.fft.fft2(signs)) ** 2 / side**2
    near_level += power[near].mean() / runs
    far_level += power[far].mean() / runs
assert abs(near_level / (1 - coherent) - 1) < 0.08
assert abs(far_level / (1 - coherent) - 1) < 0.03


# Atoms that may slide to the lowest neighbouring column on arrival
def sliding_growth(probability, size=200):
    """Mean sign of the columns after 0.5 and 1 ML on a square lattice."""
    sites = size * size
    h = [0] * sites
    landing = rng.integers(0, sites, sites).tolist()
    slides = (rng.random(sites) < probability).tolist()
    first = rng.integers(0, 4, sites).tolist()
    result = []
    for count in range(sites):
        site = landing[count]
        if slides[count]:
            row, col = divmod(site, size)
            around = (row * size + (col + 1) % size,
                      ((row + 1) % size) * size + col,
                      row * size + (col - 1) % size,
                      ((row - 1) % size) * size + col)
            best = site
            for j in range(4):
                other = around[(first[count] + j) % 4]
                if h[other] < h[best]:
                    best = other
            site = best
        h[site] += 1
        if count + 1 in (sites // 2, sites):
            result.append(1 - 2 * np.mean(np.array(h) % 2))
    return result


slide_runs = 6
slide = {}
for probability in (0.0, 0.1, 1.0):
    data = np.array([sliding_growth(probability) for _ in range(slide_runs)])
    slide[probability] = data.mean(axis=0)
# bound on the statistical error of a mean sign for independent columns
sign_error = 1 / np.sqrt(slide_runs * 200**2)
assert np.all(abs(slide[0.0] - np.exp([-1.0, -2.0])) < 5 * sign_error)
assert slide[0.1][0] < slide[0.0][0] - 5 * sign_error
assert slide[1.0][0] < slide[0.1][0] - 5 * sign_error

# Worked example: rough typical inputs for GaAs(001)
lattice = 0.565                        # nm
rate_ml = 0.1                          # ML/s
temperature = 473.0                    # K
photon_kev = 10.0
barrier, attempt = 1.6, 1e13           # eV, 1/s
attenuation = 5.0e4                    # nm, X-ray attenuation length
slit_deg = 0.1                         # detector opening, both directions
grow_time = 5.0                        # s

d = lattice / 2
site_density = 2 / lattice**2          # 1/nm^2
q = np.pi / d
wavelength = const.h * const.c / (photon_kev * 1e3 * const.e) * 1e9
k = 2 * np.pi / wavelength
sin_angle = q / (2 * k)
dose = rate_ml * grow_time
intensity = random_growth_intensity(dose, np.pi)
assert abs(intensity - np.exp(-4 * dose)) < 1e-3
dose_one_percent = np.log(100) / 4
assert abs(random_growth_intensity(dose_one_percent, np.pi) - 0.01) < 1e-4

kb = const.k / const.e                 # eV/K


def hops_per_layer(kelvin):
    return attempt * np.exp(-barrier / (kb * kelvin)) / rate_ml


one_hop_temperature = barrier / (kb * np.log(attempt / rate_ml))
assert abs(hops_per_layer(one_hop_temperature) - 1) < 1e-6

slit = np.radians(slit_deg)
accepted = (k * sin_angle * slit) * (k * slit)
zone_fraction = accepted / (4 * np.pi**2 * site_density)
diffuse_signal = zone_fraction * (1 - np.exp(-4 * dose))
dose_equal = np.log(1 + 1 / zone_fraction) / 4

r_e = const.physical_constants["classical electron radius"][0] * 1e9
electrons = 31 + 33                    # Ga and As, all electrons counted
delta = r_e * wavelength**2 * site_density * electrons / d / (2 * np.pi)
phi_inside = 2 * k * d * np.sqrt(sin_angle**2 - 2 * delta)
exponent_refraction = 2 * (1 - np.cos(phi_inside))
exponent_misset = 2 * (1 - np.cos(1.02 * np.pi))
absorbed = 2 * d / (attenuation * sin_angle)
bilayer_factor = abs(31 + 33 * np.exp(1j * q * lattice / 4))
layer_reflection = wavelength * r_e * site_density * bilayer_factor / sin_angle
reflectivity = (layer_reflection / 2) ** 2

print(f"initial slope, random growth: {slope_random:.2f} per ML")
print(f"initial slope, layer by layer: {slope_layered:.2f} per ML")
print("I/I0 at anti-Bragg: random | layer by layer | Gaussian heights")
for theta in (0.25, 0.5, 1.0, 2.0):
    part = theta % 1
    print(f"  theta {theta:.2f} ML: {random_growth_intensity(theta, np.pi):.5f}"
          f" | {(1 - 2 * part)**2:.3f} | {gaussian_intensity(theta, np.pi):.2e}")
print(f"5 columns, 0.4 ML: simulated {finite_mean:.4f}, law {finite_law:.4f}")
print(f"diffuse level per column, 0.4 ML, near specular: {near_level:.3f}")
print(f"diffuse level per column, 0.4 ML, far away: {far_level:.3f}")
print(f"diffuse level per column, 0.4 ML, law: {1 - coherent:.3f}")
print(f"input lattice constant: {lattice:.3f} nm")
print(f"input growth rate: {rate_ml:.2f} ML/s")
print(f"input temperature: {temperature:.0f} K")
print(f"input photon energy: {photon_kev:.1f} keV")
print(f"input growth time: {grow_time:.1f} s")
print(f"layer height d: {d:.4f} nm")
print(f"site density: {site_density * 1e14:.3e} 1/cm^2")
print(f"X-ray wavelength: {wavelength:.4f} nm")
print(f"anti-Bragg q: {q:.2f} 1/nm")
print(f"grazing angle: {np.degrees(np.arcsin(sin_angle)):.2f} degrees")
print(f"1/e decay time of intensity: {1 / (4 * rate_ml):.2f} s")
print(f"dose after growth time: {dose:.2f} ML")
print(f"I/I0 after growth time: {intensity:.4f}")
print(f"rms roughness after growth time: {d * np.sqrt(dose):.3f} nm")
print(f"dose for I/I0 = 0.01: {dose_one_percent:.3f} ML")
print(f"time for I/I0 = 0.01: {dose_one_percent / rate_ml:.1f} s")
print(f"input hop barrier: {barrier:.1f} eV")
print(f"input attempt rate: {attempt:.0e} 1/s")
print(f"hops per ML time at {temperature:.0f} K: "
      f"{hops_per_layer(temperature):.1e}")
print(f"hops per ML time at 850 K: {hops_per_layer(850.0):.1e}")
print(f"temperature for one hop per ML time: {one_hop_temperature:.0f} K")
print("sliding probability: mean sign A and A^2 at 0.5 ML | at 1 ML")
for probability, a in slide.items():
    print(f"  {probability:.1f}: {a[0]:+.3f}, {a[0]**2:.4f}"
          f" | {a[1]:+.3f}, {a[1]**2:.4f}")
print(f"statistical error of A, about: {sign_error:.3f}")
print(f"input detector opening: {slit_deg:.1f} degrees each way")
print(f"fraction of surface zone accepted: {zone_fraction:.1e}")
print(f"roughness diffuse signal / I0 after growth time: {diffuse_signal:.1e}")
print(f"dose where roughness diffuse equals specular: {dose_equal:.2f} ML")
print(f"refraction: index decrement {delta:.1e}")
print(f"decay exponent per ML with refraction: {exponent_refraction:.5f}")
print(f"decay exponent per ML with q 2% too large: {exponent_misset:.4f}")
print(f"input attenuation length: {attenuation / 1e3:.0f} um")
print(f"beam loss crossing one layer in and out: {absorbed:.1e}")
print(f"flat-surface reflectivity, rough: {reflectivity:.1e}")
print("verified")
```

Printed output:

```
initial slope, random growth: -3.99 per ML
initial slope, layer by layer: -4.00 per ML
I/I0 at anti-Bragg: random | layer by layer | Gaussian heights
  theta 0.25 ML: 0.36786 | 0.250 | 8.48e-02
  theta 0.50 ML: 0.13532 | 0.000 | 7.19e-03
  theta 1.00 ML: 0.01831 | 1.000 | 5.17e-05
  theta 2.00 ML: 0.00034 | 1.000 | 2.68e-09
5 columns, 0.4 ML: simulated 0.3614, law 0.3615
diffuse level per column, 0.4 ML, near specular: 0.796
diffuse level per column, 0.4 ML, far away: 0.796
diffuse level per column, 0.4 ML, law: 0.798
input lattice constant: 0.565 nm
input growth rate: 0.10 ML/s
input temperature: 473 K
input photon energy: 10.0 keV
input growth time: 5.0 s
layer height d: 0.2825 nm
site density: 6.265e+14 1/cm^2
X-ray wavelength: 0.1240 nm
anti-Bragg q: 11.12 1/nm
grazing angle: 6.30 degrees
1/e decay time of intensity: 2.50 s
dose after growth time: 0.50 ML
I/I0 after growth time: 0.1353
rms roughness after growth time: 0.200 nm
dose for I/I0 = 0.01: 1.151 ML
time for I/I0 = 0.01: 11.5 s
input hop barrier: 1.6 eV
input attempt rate: 1e+13 1/s
hops per ML time at 473 K: 9.0e-04
hops per ML time at 850 K: 3.3e+04
temperature for one hop per ML time: 576 K
sliding probability: mean sign A and A^2 at 0.5 ML | at 1 ML
  0.0: +0.370, 0.1366 | +0.135, 0.0182
  0.1: +0.341, 0.1165 | +0.080, 0.0064
  1.0: +0.021, 0.0004 | -0.448, 0.2005
statistical error of A, about: 0.002
input detector opening: 0.1 degrees each way
fraction of surface zone accepted: 3.5e-06
roughness diffuse signal / I0 after growth time: 3.0e-06
dose where roughness diffuse equals specular: 3.14 ML
refraction: index decrement 9.8e-06
decay exponent per ML with refraction: 3.99999
decay exponent per ML with q 2% too large: 3.9961
input attenuation length: 50 um
beam loss crossing one layer in and out: 1.0e-04
flat-surface reflectivity, rough: 2.0e-07
verified
```
